**Threshold for resonant excitation of a closed-shell Fermi ring**

For free fermions of mass $m$ filling $n=-M,\ldots,M$ on a ring of length $L$, a weak potential moving at speed $v$ has no first-order resonance below $v_1=\pi\hbar/(mL)$. The program enumerates transitions from the level energies and asserts that the first resonance is $-M\to M+1$ at $v_1$, with $\min(s,N)$ resonant pairs at $sv_1$, where $N=2M+1$ and $s$ is a positive integer. For seas of three and five fermions it also asserts $\Delta E\ge v_1|\Delta P|$ for the many-particle states within a finite set of orbitals, where $\Delta E$ and $\Delta P$ are the excitation energy and momentum. A time-dependent propagation is compared with the first-order sum at $0.5v_1$, $v_1$ and $1.5v_1$: the excitation stays bounded at the first and last speeds and grows quadratically at $v_1$. For a 40 Å ring with 23 filled orbitals per spin, the output gives $v_1=0.909$ Å/fs, equal to the speed of a 43 eV proton. It also shows that a model lattice of period 4 Å opens a weaker resonance at $0.70v_1$, and that in a cubic cell of the same side, filled to the same Fermi wave number, the threshold for motion along a cube edge is $0.053v_1$.

## Numerical check

```python
"""Result under test: free fermions filling n=-M..M on a ring of length L
have no first-order resonance with a weak potential V(x-v*t) for
v < v1 = pi*hbar/(m*L); the first resonance is -M -> M+1, at v1.
Symbols: k=2*pi*n/L wave number, q=kf-ki, Vq Fourier component of V,
detuning = Ef-Ei-q*v. Atomic units inside and in the printed tests, mostly eV, angstrom and fs
in the printed example.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as sc

# Level energy obtained by applying the kinetic operator to a plane wave
x_s, k_s = sp.symbols("x k", real=True)
wave = sp.exp(sp.I * k_s * x_s)
level = sp.lambdify(k_s, sp.simplify(-sp.diff(wave, x_s, 2) / (2 * wave)))


def resonances(occupied, length, nmax):
    """All (speed, ni, nf) with Ef-Ei = q*v, v >= 0 and |nf| <= nmax."""
    unit = 2 * np.pi / length
    found = []
    for i in occupied:
        for f in range(-nmax, nmax + 1):
            if f not in occupied:
                speed = (level(f * unit) - level(i * unit)) / ((f - i) * unit)
                if speed > -1e-12:
                    found.append((speed, i, f))
    return sorted(found)


for top in (0, 1, 2, 5):
    for length in (7.0, 31.0):
        sea = list(range(-top, top + 1))
        res = resonances(sea, length, 5 * top + 12)
        v1 = np.pi / length
        assert np.isclose(res[0][0], v1, rtol=1e-12)
        assert res[0][1:] == (-top, top + 1)
        shifted = (set(sea) - {-top}) | {top + 1}
        assert shifted == {n + 1 for n in sea}
        ratios = np.array([r[0] for r in res]) / v1
        assert np.allclose(ratios, np.round(ratios), atol=1e-9)
        for s in range(1, 2 * top + 5):
            count = np.sum(np.abs(ratios - s) < 1e-8)
            assert count == min(s, len(sea))
open_shell = resonances([-1, 0, 1, 2], 10.0, 12)[0][0]
assert abs(open_shell) < 1e-12

# Many-particle states of small seas within n=-5..5: energy against momentum
for top in (1, 2):
    unit = 2 * np.pi / 10.0
    ground = tuple(range(-top, top + 1))
    e0 = sum(level(n * unit) for n in ground)
    slopes = []
    for state in combinations(range(-5, 6), len(ground)):
        de = sum(level(n * unit) for n in state) - e0
        dp = sum(state) * unit
        if state != ground:
            assert de >= np.pi / 10.0 * abs(dp) - 1e-10
            if dp > 1e-12:
                slopes.append(de / dp)
    assert np.isclose(min(slopes), np.pi / 10.0)
    assert np.sum(np.isclose(slopes, np.pi / 10.0)) == 1


def gaussian_vq(q, height, width, length):
    return (height * width * np.sqrt(2 * np.pi) / length
            * np.exp(-0.5 * (q * width) ** 2))


# Laboratory-frame propagation of five orbitals, compared with first order
ring, top, height, width = 10.0, 2, 0.004, 0.3
points, dt, steps = 48, 0.05, 8000
v1_test = np.pi / ring
x = np.arange(points) * ring / points
ns = np.rint(np.fft.fftfreq(points) * points).astype(int)
ks = 2 * np.pi * ns / ring
occ = np.flatnonzero(np.abs(ns) <= top)
emp = np.flatnonzero(np.abs(ns) > top)
half = np.exp(-0.25j * dt * ks ** 2)


def propagate(speed):
    c = np.zeros((len(occ), points), complex)
    c[np.arange(len(occ)), occ] = 1
    times, excited = [], []
    for step in range(steps):
        centre = speed * (step + 0.5) * dt
        d = (x - centre + ring / 2) % ring - ring / 2
        kick = np.exp(-1j * dt * height * np.exp(-0.5 * (d / width) ** 2))
        c = half * np.fft.fft(kick * np.fft.ifft(half * c, axis=1), axis=1)
        if (step + 1) % 5 == 0:
            times.append((step + 1) * dt)
            excited.append(np.sum(np.abs(c[:, emp]) ** 2))
    return np.array(times), np.array(excited)


def first_order(times, speed):
    total = np.zeros_like(times)
    for i in occ:
        for f in emp:
            q = ks[f] - ks[i]
            det = level(ks[f]) - level(ks[i]) - q * speed
            vq = gaussian_vq(q, height, width, ring)
            total += (vq * times * np.sinc(det * times / (2 * np.pi))) ** 2
    return total


simulated = {}
for ratio in (0.5, 1.0, 1.5):
    t, num = propagate(ratio * v1_test)
    pert = first_order(t, ratio * v1_test)
    # 3 percent allows for higher orders in the potential and time stepping
    assert np.max(np.abs(num - pert)) < 0.03 * np.max(pert)
    simulated[ratio] = (np.max(num[t <= 200]), np.max(num[t > 200]), num[-1])
    if ratio != 1.0:
        assert abs(simulated[ratio][1] / simulated[ratio][0] - 1) < 0.05
vq_test = gaussian_vq(2 * np.pi * 5 / ring, height, width, ring)
growth = (vq_test * steps * dt) ** 2
assert abs(simulated[1.0][2] / growth - 1) < 0.03

# Worked example: Fermi wave number close to that of aluminium
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
hartree = sc.physical_constants["Hartree energy in eV"][0]
vau = sc.physical_constants["atomic unit of velocity"][0] * 1e-5
tau = sc.physical_constants["atomic unit of time"][0] * 1e15
mp = sc.m_p / sc.m_e
L_A, M, U_eV, w_A = 40.0, 11, 1.0, 0.3
L = L_A / bohr
unit = 2 * np.pi / L
N = 2 * M + 1
sea = list(range(-M, M + 1))
res = resonances(sea, L, 60)
v1 = res[0][0]
assert np.isclose(v1 * vau * 1e5, np.pi * sc.hbar / (sc.m_e * L_A * 1e-10),
                  rtol=1e-7)
kinetic = 0.5 * mp * v1 ** 2 * hartree
gap = (level((M + 1) * unit) - level(M * unit)) * hartree
q1 = N * unit
vq1 = gaussian_vq(q1, U_eV / hartree, w_A / bohr, L)
grid = np.linspace(-L / 2, L / 2, 8001)[:-1]
shape = U_eV / hartree * np.exp(-0.5 * (grid * bohr / w_A) ** 2)
assert np.isclose(np.mean(shape * np.exp(-1j * q1 * grid)).real, vq1,
                  rtol=1e-8)
speed = 0.5 * v1
det1 = gap / hartree - q1 * speed
peak1 = (2 * vq1 / det1) ** 2
bound = 0.0
for i in sea:
    for f in range(-80, 81):
        if f not in sea:
            q = (f - i) * unit
            det = level(f * unit) - level(i * unit) - q * speed
            assert abs(det) >= abs(q) * (v1 - speed) * (1 - 1e-10)
            vq = gaussian_vq(q, U_eV / hartree, w_A / bohr, L)
            bound += 2 * (2 * vq / det) ** 2
time_fs = 10.0
resonant = (vq1 * time_fs / tau) ** 2

# Neglected effects: recoil, slowing, temperature and Coulomb coupling
recoil = min((r[0] + (r[2] - r[1]) * unit / (2 * mp), r[1], r[2])
             for r in res if r[2] > r[1])
q = (recoil[2] - recoil[1]) * unit
de = level(recoil[2] * unit) - level(recoil[1] * unit)
lost = 0.5 * mp * (recoil[0] ** 2 - (recoil[0] - q / mp) ** 2)
assert np.isclose(lost, de, rtol=1e-8)
assert recoil[1:] == (-M, M + 1)
slowing = 1 - np.sqrt(1 - gap / kinetic)
kT = sc.k * 300 / sc.e
thermal = 1 / (np.exp(gap / (2 * kT)) + 1)
kF = np.pi * N / L
coupling = 1 / kF

# Neglected lattice: couples n to n+10 and n-10 (ten cells on the ring)
cells, VG = 10, 0.5


def bloch(n0):
    n = n0 + cells * np.arange(-6, 7)
    h = np.diag(level(n * unit) * hartree)
    h += VG * (np.eye(13, k=1) + np.eye(13, k=-1))
    e, c = np.linalg.eigh(h)
    j = np.argmax(np.abs(c[6]))
    return e[j], c[:, j] * np.sign(c[6, j])


ei, ci = bloch(-M)
ef, cf = bloch(M + 1)
q_lat = (N + cells) * unit
v_lat = (ef - ei) / hartree / q_lat
mix = np.sum(cf[1:] * ci[:-1])
en = lambda n: level(n * unit) * hartree
mix_pert = VG / (en(12) - en(22)) + VG / (en(-11) - en(-21))
assert abs(mix / mix_pert - 1) < 0.1
assert abs(v_lat / v1 / (N / (N + cells)) - 1) < 0.02
vq_lat = abs(mix) * gaussian_vq(q_lat, U_eV / hartree, w_A / bohr, L)
assert vq_lat < vq1

# Neglected dimensions: cubic cell of side L, same Fermi wave number
r = np.arange(-13, 14)
nx, ny, nz = np.meshgrid(r, r, r, indexing="ij")
norm = nx ** 2 + ny ** 2 + nz ** 2
cut = int((N / 2) ** 2)
far = {s: nx[norm == s].max() for s in np.unique(norm) if s < 196}
cube = min((sf - si) / (far[sf] + far[si])
           for si in far if si <= cut
           for sf in far if sf > cut)
assert 0 < cube < 1

print("TESTS (atomic units, ring 10, 5 fermions)")
print(f"test potential height = {height:.3f} hartree, width = {width:.1f} bohr")
print(f"test duration = {steps*dt:.0f} atomic units of time")
print(f"threshold speed = {v1_test:.5f} a.u.")
for ratio in (0.5, 1.5):
    a, b, _ = simulated[ratio]
    print(f"v/v1={ratio}: peak excited number, first half = {a:.3e}")
    print(f"v/v1={ratio}: peak excited number, second half = {b:.3e}")
print(f"v/v1=1: final excited number, simulated = {simulated[1.0][2]:.4e}")
print(f"v/v1=1: final excited number, t squared law = {growth:.4e}")
print(f"open shell, 4 fermions: lowest resonant speed = {abs(open_shell):.1f} a.u.")
print("EXAMPLE")
print(f"ring length = {L_A:.1f} angstrom")
print(f"filled orbitals per spin = {N}, electrons = {2*N}")
print(f"Fermi wave number = {kF/bohr:.4f} 1/angstrom")
print(f"threshold speed = {v1*vau:.4f} angstrom/fs")
print(f"threshold speed, converted = {v1:.5f} a.u.")
print(f"Fermi speed = {kF*vau:.3f} angstrom/fs")
print(f"proton kinetic energy at threshold = {kinetic:.2f} eV")
print(f"threshold transition: n = {res[0][1]} to {res[0][2]}")
print(f"threshold wave number transfer = {q1/bohr:.4f} 1/angstrom")
print(f"threshold excitation energy = {gap:.4f} eV")
print(f"potential height = {U_eV:.1f} eV, width = {w_A:.1f} angstrom")
print(f"Fourier component at threshold transfer = {vq1*hartree:.5f} eV")
print(f"detuning at half threshold = {det1*hartree:.4f} eV")
print(f"first-order peak probability, that transition, half threshold = {peak1:.3e}")
print(f"first-order bound on excited number, both spins, half threshold = {bound:.3e}")
print(f"first-order resonant probability per spin after {time_fs:.0f} fs = {resonant:.4f}")
print(f"time hbar/Vq limiting first order = {tau/vq1:.1f} fs")
print("NEGLECTED EFFECTS")
print(f"recoil raises threshold by = {100*(recoil[0]/v1-1):.2f} percent")
print(f"speed lost in one threshold excitation = {100*slowing:.2f} percent")
print(f"thermal occupation of first empty level, 300 K = {thermal:.1e}")
print(f"Coulomb coupling e2/(4 pi eps0 hbar vF) = {coupling:.3f}")
print(f"lattice period = {L_A/cells:.1f} angstrom, component = {VG:.1f} eV")
print(f"lattice-assisted resonance speed / v1 = {v_lat/v1:.4f}")
print(f"lattice mixing amplitude = {abs(mix):.4f}")
print(f"lattice-assisted coupling / direct coupling = {vq_lat/vq1:.4f}")
print(f"cubic cell threshold / ring threshold = {cube:.4f}")
print("done: every assertion held")
```

Printed output:

```
TESTS (atomic units, ring 10, 5 fermions)
test potential height = 0.004 hartree, width = 0.3 bohr
test duration = 400 atomic units of time
threshold speed = 0.31416 a.u.
v/v1=0.5: peak excited number, first half = 1.867e-06
v/v1=0.5: peak excited number, second half = 1.868e-06
v/v1=1.5: peak excited number, first half = 3.280e-06
v/v1=1.5: peak excited number, second half = 3.280e-06
v/v1=1: final excited number, simulated = 5.9551e-03
v/v1=1: final excited number, t squared law = 5.9552e-03
open shell, 4 fermions: lowest resonant speed = 0.0 a.u.
EXAMPLE
ring length = 40.0 angstrom
filled orbitals per spin = 23, electrons = 46
Fermi wave number = 1.8064 1/angstrom
threshold speed = 0.9092 angstrom/fs
threshold speed, converted = 0.04156 a.u.
Fermi speed = 20.912 angstrom/fs
proton kinetic energy at threshold = 43.15 eV
threshold transition: n = -11 to 12
threshold wave number transfer = 3.6128 1/angstrom
threshold excitation energy = 2.1622 eV
potential height = 1.0 eV, width = 0.3 angstrom
Fourier component at threshold transfer = 0.01045 eV
detuning at half threshold = 1.0811 eV
first-order peak probability, that transition, half threshold = 3.736e-04
first-order bound on excited number, both spins, half threshold = 5.991e-03
first-order resonant probability per spin after 10 fs = 0.0252
time hbar/Vq limiting first order = 63.0 fs
NEGLECTED EFFECTS
recoil raises threshold by = 1.25 percent
speed lost in one threshold excitation = 2.54 percent
thermal occupation of first empty level, 300 K = 6.9e-19
Coulomb coupling e2/(4 pi eps0 hbar vF) = 1.046
lattice period = 4.0 angstrom, component = 0.5 eV
lattice-assisted resonance speed / v1 = 0.6961
lattice mixing amplitude = 0.0322
lattice-assisted coupling / direct coupling = 0.0173
cubic cell threshold / ring threshold = 0.0526
done: every assertion held
```
